# How Ammonia Lifts Nitrogen's Chemical Potential on GaN above the N2 Limit: verification in Python

```python
"""
Result under test: a GaN surface exchanging nitrogen with NH3 and H2 takes
    mu_N = mu_A - kT ln(1 + phi),   mu_A = mu(NH3) - 3/2 mu(H2),
    phi = (2 k + g) / k_ret   (high coverage),
which lies above 1/2 mu(N2) when ammonia decomposition is favoured but slow.
k: N-N recombination constant, g: growth rate, k_ret: return rate of
adsorbed N to ammonia; all per surface site and second.
Energies are in eV; mu_N is counted from half the N2 ground-state energy,
zero-point energy included. Pressures are in Torr.
Adsorbed N is a lattice gas: mu_N = e_half + kT ln(theta/(1-theta)).
Molecular and surface parameters are rough, rounded model inputs.
Gas pressures at the surface are held fixed; at low recombination barriers
gas transport could not supply the ammonia that this consumes.
Growth is a free sink: stability of GaN against liquid Ga is not tested.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize, minimize_scalar

K_EV = const.k / const.e
C2 = 100 * const.h * const.c / const.k       # kelvin per cm^-1

# mass (u), rotational constants (cm^-1), symmetry number,
# vibrational wavenumbers (cm^-1), ground-state energy (eV)
GASES = {
    "N2": (28.0, (2.0,), 2, (2300,), 0.0),
    "H2": (2.0, (60.0,), 2, (4200,), 0.0),
    "NH3": (17.0, (10.0, 10.0, 6.2), 3,
            (3300, 3400, 3400, 1600, 1600, 950), -0.40),
}


def q_rot(gas, T):
    rot, sigma = GASES[gas][1:3]
    if len(rot) == 1:
        return T / (sigma * C2 * rot[0])
    return np.sqrt(np.pi * (T / C2) ** 3 / np.prod(rot)) / sigma


def inverse_wavelength(gas, T):
    mass = GASES[gas][0] * const.atomic_mass
    return np.sqrt(2 * np.pi * mass * const.k * T) / const.h


def mu_gas(gas, T, p):
    vib, energy = GASES[gas][3:5]
    volume = const.k * T / (p * const.torr)
    log_q = np.log(inverse_wavelength(gas, T) ** 3 * volume * q_rot(gas, T))
    log_q -= sum(np.log1p(-np.exp(-C2 * w / T)) for w in vib)
    return energy - K_EV * T * log_q


def mu_ammonia(T, p_nh3, p_h2):
    return mu_gas("NH3", T, p_nh3) - 1.5 * mu_gas("H2", T, p_h2)


def affinity(T, p_nh3, p_h2, p_n2):
    return mu_ammonia(T, p_nh3, p_h2) - 0.5 * mu_gas("N2", T, p_n2)


# ---------------------------------------------------------------- inputs
T = 1300.0
kT = K_EV * T
P_NH3, P_H2, P_N2 = 100.0, 100.0, 100.0
P_H2_POOR, P_N2_POOR = 1.0, 199.0
E_HALF = -1.0                 # mu_N at half coverage, eV
REACT_PROB = 1e-3             # reaction probability on an empty site
PREFACTOR, BARRIER = 1e13, 3.5     # recombination: 1/s, eV
LATTICE_A, BILAYER = 0.32e-9, 0.26e-9    # m
GROWTH_UM_H = 2.0

site_density = 1 / (np.sqrt(3) / 2 * LATTICE_A ** 2)
m_nh3 = GASES["NH3"][0] * const.atomic_mass
arrival = (P_NH3 * const.torr / np.sqrt(2 * np.pi * m_nh3 * const.k * T)
           / site_density)
R = REACT_PROB * arrival
growth = GROWTH_UM_H * 1e-6 / 3600 / BILAYER


def recombination(barrier):
    return PREFACTOR * np.exp(-barrier / kT)


k_rec = recombination(BARRIER)
mu_A = mu_ammonia(T, P_NH3, P_H2)
mu_lim = 0.5 * mu_gas("N2", T, P_N2)
A = mu_A - mu_lim
k_ret = R * np.exp((E_HALF - mu_A) / kT)


def steady(k=k_rec, g=growth, rate=R, top=mu_A, low=mu_lim,
           e_half=E_HALF, repulsion=0.0):
    """Steady mu_N and coverage; repulsion (eV) also lowers the N-N barrier."""
    def state(x):
        theta, empty = 1 / (1 + np.exp(-x)), 1 / (1 + np.exp(x))
        return theta, empty, e_half + kT * x + repulsion * theta

    def balance(x):
        theta, empty, mu = state(x)
        supply = rate * empty * (1 - np.exp((mu - top) / kT))
        loss = (2 * k * theta ** 2 * np.exp(2 * repulsion * theta / kT)
                * (1 - np.exp(2 * (low - mu) / kT)))
        return supply - loss - g

    theta, _, mu = state(brentq(balance, -30, 40))
    return mu, theta


mu_s, theta_s = steady()
phi = (2 * k_rec + growth) / k_ret

# ------------------------------------- test: gas formulas from level sums
J = np.arange(400)
beta = C2 / T
rot_sum = {}
for gas, weights in (("H2", (0.25, 0.75)), ("N2", (6 / 9, 3 / 9))):
    spin = np.where(J % 2 == 0, weights[0], weights[1])
    B = GASES[gas][1][0]
    rot_sum[gas] = np.sum(spin * (2 * J + 1) * np.exp(-beta * B * J * (J + 1)))
B, _, C = GASES["NH3"][1]
rot_sum["NH3"] = sum(
    (2 * j + 1) * np.sum(np.exp(-beta * (B * j * (j + 1)
                         + (C - B) * np.arange(-j, j + 1) ** 2)))
    for j in range(100)) / 3
rot_shift = {s: -kT * np.log(rot_sum[s] / q_rot(s, T)) for s in GASES}
rot_error = rot_shift["NH3"] - 1.5 * rot_shift["H2"] - 0.5 * rot_shift["N2"]
assert abs(rot_error) < 0.01   # classical rotor, quantum correction B/kT
box = 1e-7
m_h2 = GASES["H2"][0] * const.atomic_mass
n = np.arange(1, 30000)
box_sum = np.sum(np.exp(-const.h ** 2 * n ** 2
                        / (8 * m_h2 * box ** 2 * const.k * T)))
assert abs(box_sum / (box * inverse_wavelength("H2", T)) - 1) < 2e-3

# ------------- test: direct Gibbs minimization, N2 frozen and then released
T_BOX, P_BOX, E_BOX, SITES = 700.0, 300.0, -0.5, 0.5
kT_box = K_EV * T_BOX


def gibbs(n_nh3, n_h2, n_n2, theta):
    total = n_nh3 + n_h2 + n_n2
    gas = sum(amount * mu_gas(name, T_BOX, P_BOX * amount / total)
              for name, amount in (("NH3", n_nh3), ("H2", n_h2), ("N2", n_n2)))
    mixing = theta * np.log(theta) + (1 - theta) * np.log(1 - theta)
    return (gas + SITES * (theta * E_BOX + kT_box * mixing)) / kT_box


def frozen_amounts(theta):
    return 1 - SITES * theta, 1 + 1.5 * SITES * theta, 0.5


def box_pressures(amounts):
    return [P_BOX * a / sum(amounts) for a in amounts]


fit = minimize_scalar(lambda t: gibbs(*frozen_amounts(t), t),
                      bounds=(1e-6, 1 - 1e-6), method="bounded",
                      options={"xatol": 1e-10})
mu_frozen = E_BOX + kT_box * np.log(fit.x / (1 - fit.x))
p_frozen = box_pressures(frozen_amounts(fit.x))
assert abs(mu_frozen - mu_ammonia(T_BOX, p_frozen[0], p_frozen[1])) < 1e-4
assert mu_frozen > 0.5 * mu_gas("N2", T_BOX, p_frozen[2]) + 0.05


def open_amounts(v):
    n_nh3, theta = np.exp(v[0]), 1 / (1 + np.exp(-v[1]))
    return (n_nh3, (5 - 3 * n_nh3) / 2,
            (2 - n_nh3 - SITES * theta) / 2), theta


def open_gibbs(v):
    if abs(v[1]) > 25 or v[0] > 0.4 or v[0] < -25:
        return 1e6
    amounts, theta = open_amounts(v)
    return gibbs(*amounts, theta) if min(amounts) > 0 else 1e6


fit = minimize(open_gibbs, [np.log(0.1), 0.0], method="Nelder-Mead",
               options={"xatol": 1e-8, "fatol": 1e-13, "maxiter": 3000})
p_open = box_pressures(open_amounts(fit.x)[0])
mu_open = E_BOX + kT_box * fit.x[1]
assert abs(mu_open - 0.5 * mu_gas("N2", T_BOX, p_open[2])) < 1e-3
assert abs(affinity(T_BOX, *p_open)) < 1e-3


# ------------------ test: master equation for discrete events on many sites
def master_mu(k, sites=5000, most=200):
    """most: largest number of empty sites kept in the state space."""
    a2 = np.exp((mu_lim - E_HALF) / kT)
    gen = np.zeros((most + 1, most + 1))
    for e in range(most + 1):
        full = sites - e
        moves = ((-1, R * e), (1, k_ret * full + growth * sites),
                 (2, k * full * (full - 1) / sites),
                 (-2, k * a2 ** 2 * e * (e - 1) / sites))
        for jump, rate in moves:
            if 0 <= e + jump <= most:
                gen[e + jump, e] += rate
                gen[e, e] -= rate
    gen[-1] = 1.0
    rhs = np.zeros(most + 1)
    rhs[-1] = 1.0
    empty = np.linalg.solve(gen, rhs) @ np.arange(most + 1) / sites
    return E_HALF + kT * np.log((1 - empty) / empty)


for barrier in (3.5, 3.0):
    k = recombination(barrier)
    simple = mu_A - kT * np.log1p((2 * k + growth) / k_ret)
    assert abs(master_mu(k) - steady(k=k)[0]) < 5e-4
    assert abs(master_mu(k) - simple) < 2e-3   # corrections of order 1-theta

# ------------------------ test: both causes are needed; bounds and threshold
assert mu_s > mu_lim
assert abs(steady(k=recombination(0.5))[0] - mu_lim) < 0.01
assert abs(steady(rate=1e-12, g=0.0)[0] - mu_lim) < 1e-3
for barrier in np.linspace(0.5, 4.0, 15):
    assert mu_lim < steady(k=recombination(barrier), g=0.0)[0] < mu_A
theta_lim = 1 / (1 + np.exp((E_HALF - mu_lim) / kT))
g_max = R * (1 - theta_lim) * (1 - np.exp(-A / kT))
assert steady(g=0.999 * g_max)[0] > mu_lim > steady(g=1.001 * g_max)[0]


# ---------------- test: stepwise dehydrogenation with adsorbed H (kT = 1)
def network(k_n2):
    """Returns mu_N and the value predicted from the N2 release rate."""
    m_nh3_g, m_h2_g, m_n2_g = 4.0, 0.0, 0.0
    g_nh2, g_nh, g_n, g_h = 3.0, 2.0, 2.0, 1.0

    def rates(c):
        nh2, nh, nit, hyd = c
        free = 1 - np.sum(c)
        forward = np.array([
            np.exp(m_nh3_g) * free ** 2, np.exp(g_nh2) * nh2 * free,
            np.exp(g_nh) * nh * free, np.exp(2 * g_h) * hyd ** 2,
            k_n2 * np.exp(2 * g_n) * nit ** 2])
        backward = np.array([
            np.exp(g_nh2 + g_h) * nh2 * hyd, np.exp(g_nh + g_h) * nh * hyd,
            np.exp(g_n + g_h) * nit * hyd, np.exp(m_h2_g) * free ** 2,
            k_n2 * np.exp(m_n2_g) * free ** 2])
        return forward, forward - backward

    def change(_, c):
        r = rates(c)[1]
        return [r[0] - r[1], r[1] - r[2], r[2] - 2 * r[4],
                r[0] + r[1] + r[2] - 2 * r[3]]

    run = solve_ivp(change, (0, 1e4), [0.01] * 4, method="Radau",
                    rtol=1e-9, atol=1e-12)
    assert run.success
    c = run.y[:, -1]
    forward, net = rates(c)
    predicted = (m_nh3_g - 1.5 * m_h2_g
                 + np.sum(np.log(1 - 2 * net[4] / forward[:3]))
                 + 1.5 * np.log(1 - 3 * net[4] / forward[3]))
    return g_n + np.log(c[2] / (1 - np.sum(c))), predicted


net_blocked, net_middle, net_fast = network(0.0), network(1e-2), network(1e4)
assert abs(net_blocked[0] - 4.0) < 1e-5
assert abs(net_middle[0] - net_middle[1]) < 1e-5
assert 0 < net_middle[0] < 3.99
assert abs(net_fast[0]) < 0.02

# ------------------------------------------------ hydrogen-poor gas
mu_A_poor = mu_ammonia(T, P_NH3, P_H2_POOR)
lim_poor = 0.5 * mu_gas("N2", T, P_N2_POOR)
mu_poor = steady(top=mu_A_poor, low=lim_poor)[0]
k_ret_poor = R * np.exp((E_HALF - mu_A_poor) / kT)
ceiling = E_HALF + kT * np.log(R / (2 * k_rec + growth))
simple = mu_A_poor - kT * np.log1p((2 * k_rec + growth) / k_ret_poor)
assert abs(mu_poor - simple) < 2e-3
no_h2 = steady(top=mu_ammonia(T, P_NH3, 1e-6), low=lim_poor)[0]
assert abs(no_h2 - ceiling) < 2e-3


# ------------------------------------------------ cracking in the gas
def cracked_affinity(left):
    """left: fraction of the ammonia not yet cracked, total pressure fixed."""
    x = 1 - left
    scale = (P_NH3 + P_H2 + P_N2) / (3 + x)
    return affinity(T, scale * left, scale * (1 + 1.5 * x),
                    scale * (1 + 0.5 * x))


left_eq = np.exp(brentq(lambda u: cracked_affinity(np.exp(u)), -30, -1e-9))
gas_cracking = -np.expm1(-1e15 * np.exp(-4.6 / kT) * 1.0)
T_cross = brentq(lambda t: affinity(t, P_NH3, P_H2, P_N2), 200, 1000)
p_h2_zero = P_H2 * np.exp(mu_A / (1.5 * kT))
barrier_equal = kT * np.log(2 * PREFACTOR / k_ret)
fugacity_bar = P_N2 * const.torr / 1e5 * np.exp(2 * (mu_s - mu_lim) / kT)

# ------------------------------------------------ size of neglected effects
h2_flux = 1.5 * (growth + 2 * k_rec) * site_density
h2_pile = h2_flux * 0.01 / 1e-3 * const.k * T / const.torr
nonideal = 4e-5 * (P_NH3 + P_H2 + P_N2) * const.torr / const.N_A / const.e


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", T, "K")
show("kT", kT, "eV")
print(f"NH3, H2, N2 pressures: {P_NH3:.0f}, {P_H2:.0f}, {P_N2:.0f} Torr")
show("NH3 ground-state energy from N2, H2 (rough input)",
     GASES["NH3"][4], "eV")
show("mu(NH3)", mu_gas("NH3", T, P_NH3), "eV")
show("mu(H2)", mu_gas("H2", T, P_H2), "eV")
show("N2 limit, half mu(N2)", mu_lim, "eV")
show("Ammonia value mu_A", mu_A, "eV")
show("Affinity A", A, "eV")
show("Temperature where A changes sign", T_cross, "K", 3)
show("H2 pressure where mu_A = 0", p_h2_zero, "Torr", 3)
show("Site energy e_half (input)", E_HALF, "eV")
show("Site density", site_density * 1e-18, "per nm2", 3)
show("NH3 arrivals per site", arrival, "1/s", 3)
show("Reaction probability (input)", REACT_PROB)
show("Reactive arrival rate R per empty site", R, "1/s", 3)
show("Return rate to ammonia k_ret", k_ret, "1/s", 3)
print(f"Recombination prefactor, barrier: {PREFACTOR:.0e} 1/s, {BARRIER} eV")
show("Loss rate to N2, 2k", 2 * k_rec, "1/s", 3)
print(f"Growth: {GROWTH_UM_H} um/h = {growth:.3g} layers/s")
show("phi", phi, "", 3)
show("Steady mu_N", mu_s, "eV")
show("Steady mu_N below mu_A by", mu_A - mu_s, "eV", 3)
show("Steady mu_N above N2 limit by", mu_s - mu_lim, "eV")
show("Steady N coverage", theta_s)
show("N coverage at the N2 limit", theta_lim, "", 3)
show("Formal equivalent N2 fugacity", fugacity_bar, "bar", 2)
show("Formal N sink putting mu_N at N2 limit (not real growth)", g_max, "layers/s", 3)
show("Barrier where 2k = k_ret", barrier_equal, "eV", 3)
for barrier in (3.5, 3.0, 2.0, 1.0, 0.5):
    value = steady(k=recombination(barrier))[0]
    print(f"Barrier {barrier} eV: mu_N = {value:.3f} eV, "
          f"above N2 limit by {value - mu_lim:.3f} eV")
print(f"H2-poor gas: H2 {P_H2_POOR:.0f} Torr, N2 {P_N2_POOR:.0f} Torr")
show("H2-poor mu_A", mu_A_poor, "eV")
show("H2-poor return rate", k_ret_poor, "1/s", 3)
show("H2-poor steady mu_N", mu_poor, "eV", 3)
show("H2-poor N2 limit", lim_poor, "eV")
show("Kinetic ceiling of mu_N without H2", ceiling, "eV", 3)
show("Affinity with 10% of NH3 cracked", cracked_affinity(0.9), "eV")
show("Affinity with 90% of NH3 cracked", cracked_affinity(0.1), "eV")
show("NH3 fraction left at full gas equilibrium", left_eq, "", 2)
show("Cracked in 1 s by bond breaking, upper bound (4.6 eV, 1e15 1/s)", gas_cracking, "", 2)
print("Network (kT units), N2 release off, slow, fast: "
      f"{net_blocked[0]:.3f}, {net_middle[0]:.3f}, {net_fast[0]:.3f}")
show("Neglected: rotational quantization, shift of A", rot_error, "eV", 2)
show("Neglected: gas non-ideality (40 cm3/mol)", nonideal, "eV", 2)
show("Neglected: repulsion 0.3 eV, mu_N becomes",
     steady(repulsion=0.3)[0], "eV", 3)
show("Reaction probability 1e-5, mu_N becomes",
     steady(rate=R * 1e-5 / REACT_PROB)[0], "eV", 3)
show("Site energy -1.5 eV, mu_N becomes", steady(e_half=-1.5)[0], "eV", 3)
show("H2 build-up at input barrier only (10 mm layer, D = 10 cm2/s)", h2_pile, "Torr", 2)
print("all assertions hold")
```

Output:

```
Temperature: 1300 K
kT: 0.112 eV
NH3, H2, N2 pressures: 100, 100, 100 Torr
NH3 ground-state energy from N2, H2 (rough input): -0.4 eV
mu(NH3): -3.524 eV
mu(H2): -2.168 eV
N2 limit, half mu(N2): -1.501 eV
Ammonia value mu_A: -0.2709 eV
Affinity A: 1.23 eV
Temperature where A changes sign: 395 K
H2 pressure where mu_A = 0: 19.9 Torr
Site energy e_half (input): -1 eV
Site density: 11.3 per nm2
NH3 arrivals per site: 2.1e+07 1/s
Reaction probability (input): 0.001
Reactive arrival rate R per empty site: 2.1e+04 1/s
Return rate to ammonia k_ret: 31.3 1/s
Recombination prefactor, barrier: 1e+13 1/s, 3.5 eV
Loss rate to N2, 2k: 0.54 1/s
Growth: 2.0 um/h = 2.14 layers/s
phi: 0.0856
Steady mu_N: -0.2802 eV
Steady mu_N below mu_A by: 0.00921 eV
Steady mu_N above N2 limit by: 1.22 eV
Steady N coverage: 0.9984
N coverage at the N2 limit: 0.0113
Formal equivalent N2 fugacity: 3.9e+08 bar
Formal N sink putting mu_N at N2 limit (not real growth): 2.07e+04 layers/s
Barrier where 2k = k_ret: 3.05 eV
Barrier 3.5 eV: mu_N = -0.280 eV, above N2 limit by 1.220 eV
Barrier 3.0 eV: mu_N = -0.376 eV, above N2 limit by 1.124 eV
Barrier 2.0 eV: mu_N = -1.144 eV, above N2 limit by 0.356 eV
Barrier 1.0 eV: mu_N = -1.497 eV, above N2 limit by 0.003 eV
Barrier 0.5 eV: mu_N = -1.500 eV, above N2 limit by 0.000 eV
H2-poor gas: H2 1 Torr, N2 199 Torr
H2-poor mu_A: 0.5029 eV
H2-poor return rate: 0.0313 1/s
H2-poor steady mu_N: 0.00306 eV
H2-poor N2 limit: -1.462 eV
Kinetic ceiling of mu_N without H2: 0.00436 eV
Affinity with 10% of NH3 cracked: 1.195 eV
Affinity with 90% of NH3 cracked: 0.8366 eV
NH3 fraction left at full gas equilibrium: 6.2e-05
Cracked in 1 s by bond breaking, upper bound (4.6 eV, 1e15 1/s): 0.0015
Network (kT units), N2 release off, slow, fast: 4.000, 2.134, 0.000
Neglected: rotational quantization, shift of A: 0.0035 eV
Neglected: gas non-ideality (40 cm3/mol): 1.7e-05 eV
Neglected: repulsion 0.3 eV, mu_N becomes: -0.295 eV
Reaction probability 1e-5, mu_N becomes: -0.525 eV
Site energy -1.5 eV, mu_N becomes: -0.51 eV
H2 build-up at input barrier only (10 mm layer, D = 10 cm2/s): 0.061 Torr
all assertions hold
```
